\section*{Four changes to a gapped honeycomb: which way do the phonons move?}

In monolayer h-BN the two sublattices carry different atoms, and the phonon doublets that graphene has at K are split. I change one thing at a time: the boron mass, a spring to a support, the equality of the three bonds, and the number of layers. For each change I want the sign and the size of the shift, first from symmetry and a short estimate, then from the full formula.

\subsection*{What symmetry fixes}

I work in the harmonic approximation. Frequencies $\omega$ are angular in the equations and are quoted as wavenumbers $\omega/2\pi c$.

\textbf{Graphene at $\Gamma$.} The group is $D_{6h}$. A vertical displacement transforms as $A_{2u}$ and an in-plane one as $E_{1u}$. The function that is $+1$ on one sublattice and $-1$ on the other is $B_{1u}$, which fixes my choice of axis labels. In-phase motion keeps the vector labels, and antiphase motion multiplies them by $B_{1u}$:
\begin{equation}
\Gamma_{\rm graphene}=A_{2u}+B_{2g}+E_{1u}+E_{2g}.
\end{equation}
Here $A_{2u}$ (ZA) and $E_{1u}$ are acoustic, while $B_{2g}$ (ZO) and $E_{2g}$ are optical.

\textbf{Graphene at K.} The group is $D_{3h}$. Let $w=e^{2\pi i/3}$ and rotate by $2\pi/3$ about a hexagon centre. At the K point used below, the vertical Bloch patterns on the two sublattices are multiplied by $w$ and $\bar w$. The circular vectors $\mathbf e_\pm=(\hat x\pm i\hat y)/\sqrt2$ bring further factors $\bar w$ and $w$. The twofold rotations in the group exchange the sublattices and have character zero. For the classes $(E,C_3,C_2')$ the characters are therefore $(2,-1,0)$ for vertical motion, odd under $\sigma_h$, and $(4,1,0)$ for in-plane motion, even under $\sigma_h$. Hence
\begin{equation}
K_{\rm graphene}=A_1'+A_2'+E'+E'',
\end{equation}
and ZA and ZO meet in $E''$.

\textbf{AB graphite at $\Gamma$.} There are two layers per cell. The function that is $+1$ on one layer and $-1$ on the other can again be labelled $B_{1u}$, while the two sites within a layer are inequivalent. Each vector label then occurs twice in phase and twice in antiphase between layers:
\begin{equation}
\Gamma_{\rm graphite}=2\left(A_{2u}+B_{2g}+E_{1u}+E_{2g}\right).
\end{equation}
Every monolayer mode becomes a Davydov pair. The antiphase partners of the rigid translations are the layer compression mode $B_{2g}$ and the layer shear mode $E_{2g}$.

\textbf{Monolayer h-BN.} The operations that exchange sublattices are gone. At $\Gamma$ the group is $D_{3h}$ and the modes are $2(A_2''+E')$. At K it is $C_{3h}$, whose representations are all one-dimensional. The rotation factors are:

\begin{center}
\begin{tabular}{lccc}
 & vertical & $\mathbf e_+$ & $\mathbf e_-$\\
B & $w$ & $1$ & $\bar w$\\
N & $\bar w$ & $w$ & $1$
\end{tabular}
\end{center}

The two vertical patterns have different factors, so they do not mix. Among the in-plane patterns, B$\,\mathbf e_-$ and N$\,\mathbf e_+$ each stand alone. These are the remains of $E''$ and $E'$, and in each one a single sublattice moves:
\begin{equation}
\omega_s^2=\Phi_s/m_s ,\qquad s={\rm B,N},
\end{equation}
where $\Phi_s$ is the force constant of that pattern at K. This is the lever for the first three changes.

\subsection*{A spring model}

I take nearest-neighbour springs with assumed constants: $k_z=$ 60 N\,m$^{-1}$ for relative vertical motion, $k_r=$ 400 N\,m$^{-1}$ along the bond and $k_t=$ 150 N\,m$^{-1}$ across it in the plane. The masses are $m_{\rm B}=$ 11.009 amu and $m_{\rm N}=$ 14.003 amu. The numbers below belong to this model.

With bond vectors $\boldsymbol\delta_j$ of length $d$ from B to N, the vertical coupling is $-f/\sqrt{m_{\rm B}m_{\rm N}}$, where
\begin{equation}
f(\mathbf q)=k_z\sum_{j=1}^{3}e^{i\mathbf q\cdot\boldsymbol\delta_j}.
\end{equation}
I put $\boldsymbol\delta_1$ along $y$, number the bonds counterclockwise and take K on the positive $x$ axis. The three phases at K are $1,\bar w,w$, and $f=0$. At a small distance $p$ from K, $|f|\simeq\frac32k_zd\,p$. For equal masses $m$ this gives
\begin{equation}
\omega_\pm\simeq\sqrt{\frac{3k_z}{m}}\left(1\pm\frac{d\,p}{4}\right),
\end{equation}
the linear cone of $E''$. For unequal masses the doublets open. The force constants are $\Phi=3k_z$ for the vertical pair and $\Phi=\frac32(k_r+k_t)$ for the in-plane pair, on both sublattices, so the gap is
\begin{equation}
G=\sqrt{\Phi}\left(m_{\rm B}^{-1/2}-m_{\rm N}^{-1/2}\right).
\end{equation}
The vertical pair lies at 527 (B) and 467 cm$^{-1}$ (N), with a gap $G_0=$ 59.7 cm$^{-1}$. The in-plane gap is 128 cm$^{-1}$.

\subsection*{Change 1: lighter boron}

I replace $m_{\rm B}$ by 10.013 amu and keep all springs.

\textbf{Reasoning.} The nitrogen modes at K contain no boron motion and stay put. The boron modes lie higher and rise further, so both gaps widen. To first order the vertical gap grows by
\begin{equation}
\delta G\simeq-\frac{\omega_{\rm B}}{2}\frac{\delta m_{\rm B}}{m_{\rm B}},
\end{equation}
which is 23.8 cm$^{-1}$. At $\Gamma$ both atoms take part in ZO, with $\omega_{\rm ZO}^2=3k_z(1/m_{\rm B}+1/m_{\rm N})$, and
\begin{equation}
\frac{\partial\ln\omega_{\rm ZO}}{\partial\ln m_{\rm B}}=-\frac12\,\frac{m_{\rm N}}{m_{\rm B}+m_{\rm N}} .
\end{equation}
Its relative shift should be smaller than that of the boron mode at K.

\textbf{Calculation.} The vertical gap goes from 59.7 to 85.3 cm$^{-1}$, a rise of 25.6 cm$^{-1}$. The in-plane gap goes from 128 to 183 cm$^{-1}$, which is the same ratio, because $\Phi$ cancels. The boron mode at K rises by 4.86 per cent, and ZO at $\Gamma$ by 2.75 per cent.

\subsection*{Change 2: a spring to a rigid support}

I return to the first boron mass and tie atoms to a rigid support by springs of assumed constant $\kappa=$ 10 N\,m$^{-1}$. They act on vertical displacement alone, so the in-plane modes do not respond.

\textbf{Reasoning, all atoms tied.} Both force constants rise from $3k_z$ to $3k_z+\kappa$. Both frequencies are multiplied by the same factor, and so is their difference:
\begin{equation}
G=G_0\sqrt{1+\frac{\kappa}{3k_z}} .
\end{equation}
The gap widens, by about $G_0\kappa/6k_z=$ 1.66 cm$^{-1}$.

\textbf{Reasoning, nitrogen alone tied.} Now the lower mode rises toward a fixed upper one. The gap narrows, by about $\omega_{\rm N}\kappa/6k_z$, or 13.0 cm$^{-1}$. The two patterns still have different rotation factors, so nothing repels them, and a strong enough spring closes the gap at
\begin{equation}
\kappa^*=3k_z\left(\frac{m_{\rm N}}{m_{\rm B}}-1\right).
\end{equation}

\textbf{Calculation.} With all atoms tied the gap is 61.3 cm$^{-1}$. With nitrogen alone tied it is 46.9 cm$^{-1}$. Closure needs $\kappa^*=$ 49.0 N\,m$^{-1}$. The degeneracy there is accidental: it comes from a tuned spring, while the sublattices remain different. Beyond $\kappa^*$ the nitrogen mode is the upper one.

\subsection*{Change 3: unequal bonds}

I remove the support and let the vertical spring of bond 1 be $k_z(1+\eta)$ and those of the other two $k_z(1-\eta/2)$, with an assumed $\eta=$ 0.05. The sum stays $3k_z$, so the diagonal terms do not change.

\textbf{Reasoning.} The threefold rotation is lost, and the two vertical patterns mix at K with $f=\frac32\eta k_z$. In a two-level problem mixing pushes the levels apart, so the gap at K must widen for either sign of $\eta$. The squared frequencies have an unchanged sum, and their product is lowered by $|f|^2/m_{\rm B}m_{\rm N}$. This gives
\begin{equation}
G^2=\omega_{\rm B}^2+\omega_{\rm N}^2-2\omega_{\rm B}\omega_{\rm N}\sqrt{1-\eta^2/4}.
\end{equation}
If $\omega_{\rm B}=\omega_{\rm N}=\omega$, the splitting at K is linear, $G\simeq|\eta|\omega/2$. If a gap $G_0$ is already open and $\eta$ is small, the response is quadratic:
\begin{equation}
\delta G\simeq\frac{\omega_{\rm B}\omega_{\rm N}}{8G_0}\,\eta^2 .
\end{equation}
I expect a rise of 1.29 cm$^{-1}$.

\textbf{Calculation.} The gap at K becomes 61.0 cm$^{-1}$, a rise of 1.27 cm$^{-1}$. With the nitrogen mass on both sublattices the same $\eta$ splits the doublet at K by 11.7 cm$^{-1}$.

The smallest gap in the zone behaves differently. The gap grows with $|f|$, and for $-1<\eta<1/2$ the zero of $f$ survives at a displaced wavevector, given on the $q_x$ axis by
\begin{equation}
\cos\frac{\sqrt3\,q_xd}{2}=-\frac{1+\eta}{2-\eta}.
\end{equation}
Here $q_x$ is 1.02 times its value at K. At that point the gap is still $G_0$. The distortion moves the minimum and leaves its size alone.

\subsection*{Change 4: a second layer}

I restore equal bonds and add an identical layer with B above N and N above B. Facing atoms are joined by vertical springs of assumed constant $\kappa_v=$ 3 N\,m$^{-1}$. I look at vertical motion at $\Gamma$.

\textbf{Reasoning.} As in graphite, each monolayer mode becomes a pair. ZA gives a free translation and a compression mode. Two rigid layers, each of mass $M=m_{\rm B}+m_{\rm N}$ per cell and joined by two springs, have $\omega_c^2\simeq4\kappa_v/M$. In the ZO pair, facing atoms are a boron and a nitrogen. If the layers vibrate in phase, meaning that like atoms move alike, facing atoms move oppositely and strain the spring. If the layers vibrate in antiphase, facing atoms move the same way. The in-phase member must lie higher.

The equations of motion for the two phases $\sigma=\pm1$ are
\begin{equation}
\begin{aligned}
m_{\rm B}\omega^2u_{\rm B}&=(3k_z+\kappa_v)u_{\rm B}-(3k_z+\sigma\kappa_v)u_{\rm N},\\
m_{\rm N}\omega^2u_{\rm N}&=(3k_z+\kappa_v)u_{\rm N}-(3k_z+\sigma\kappa_v)u_{\rm B}.
\end{aligned}
\end{equation}
For both signs the two values of $\omega^2$ have the sum
\begin{equation}
T=(3k_z+\kappa_v)\left(\frac1{m_{\rm B}}+\frac1{m_{\rm N}}\right).
\end{equation}
For $\sigma=+1$ one root is zero and the other is $\omega_+^2=T$. For $\sigma=-1$ the roots are $\omega_c^2$ and $\omega_-^2=T-\omega_c^2$, with product $12k_z\kappa_v/m_{\rm B}m_{\rm N}$. Therefore
\begin{equation}
\omega_+^2-\omega_-^2=\omega_c^2,\qquad
\omega_c^2=\frac T2-\sqrt{\frac{T^2}{4}-\frac{12k_z\kappa_v}{m_{\rm B}m_{\rm N}}} .
\end{equation}
The compression frequency sets the Davydov splitting of ZO. Dividing by twice the monolayer ZO frequency, I expect about 5.78 cm$^{-1}$.

\textbf{Calculation.} The compression mode appears at 90.2 cm$^{-1}$. The ZO pair is split by 5.76 cm$^{-1}$. Relative to the monolayer value of 704 cm$^{-1}$, the in-phase member rises by 5.84 cm$^{-1}$ and the antiphase member by 0.085 cm$^{-1}$.

\subsection*{Responses of the vertical gap at K}

\begin{center}
\begin{tabular}{lcc}
Change & Sign & Shift of gap (cm$^{-1}$)\\
\hline
Lighter boron & $+$ & 25.6\\
All atoms tied & $+$ & 1.64\\
Nitrogen alone tied & $-$ & 12.8\\
Unequal bonds & $+$ & 1.27
\end{tabular}
\end{center}

The shift column gives magnitudes. A change that acts on one sublattice moves one member of the pair, a common spring rescales both, and a mixing term enters at second order because the gap is already open.